# Why s-polarised eddy-current heat dominates between metals at submicrometre gaps: a program that tests the result

```python
# Result under test: between two good nonmagnetic Drude metals at submicrometre
# gaps, s-polarised evanescent waves carry most of the radiative heat. Their
# absorption is eddy-current Joule heat; p waves are weak because the metal
# screens the electric field.
# Symbols: w photon energy (eV), k0 = w/(hbar c) (1/nm), k in-plane wave number,
# kap0, kap1 decay constants in vacuum and metal, eps permittivity,
# r_s, r_p reflection coefficients, gap in nm, T temperature in K.
# "Channels" = integral of k dk/(2 pi) times the transmission, per area.
from functools import lru_cache
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import zeta

HC = C.hbar * C.c / C.e * 1e9            # eV nm
KB = C.k / C.e                           # eV/K
UNIT = C.k * C.e / C.hbar * 1e18         # (eV/nm^2) -> W/(m^2 K)
WP, G, TEMP, GAP = 9.0, 0.03, 300.0, 100.0   # rough gold-like input
V_FERMI = 1.4e6                          # m/s, rough
HV = C.hbar * V_FERMI / C.e * 1e9        # eV nm
PI = np.pi


@lru_cache(maxsize=None)
def legendre(n):
    return np.polynomial.legendre.leggauss(n)


def log_nodes(a, b, n):
    """Gauss-Legendre nodes and weights in the logarithm of the variable."""
    t, wt = legendre(n)
    half = 0.5 * np.log(b / a)
    x = np.exp(np.log(a) + half * (t + 1))
    return x, wt * half * x


def permittivity(w, wp=WP, g=G, background=1.0):
    return background - wp**2 / (w * (w + 1j * g))


def reflection(kap0, k0, eps):
    kap1 = np.sqrt(kap0**2 + (1 - eps) * k0**2 + 0j)
    return ((kap0 - kap1) / (kap0 + kap1),
            (eps * kap0 - kap1) / (eps * kap0 + kap1))


def transmission(r1, r2, kap0, gap):
    """Evanescent for real kap0, propagating for kap0 = -i kz."""
    trip = np.exp(-2 * kap0 * gap)
    if np.iscomplexobj(kap0):
        top = (1 - abs(r1)**2) * (1 - abs(r2)**2)
    else:
        top = 4 * r1.imag * r2.imag * trip
    return top / abs(1 - r1 * r2 * trip)**2


def channels(w, gap, wp=WP, g=G, background=1.0, n=900):
    """Rows: s evanescent, p evanescent, s propagating, p propagating."""
    w = np.atleast_1d(w)[:, None]
    k0, eps = w / HC, permittivity(w, wp, g, background)
    kap, wt = log_nodes(1e-7, 25 / gap, n)
    rows = [(transmission(r, r, kap, gap) * kap * wt).sum(1)
            for r in reflection(kap, k0, eps)]
    t, wt = log_nodes(1e-4, 1.0, n // 4)
    kap = -1j * k0 * t
    rows += [(transmission(r, r, kap, gap) * k0**2 * t * wt).sum(1)
             for r in reflection(kap, k0, eps)]
    return np.array(rows) / (2 * PI)


def thermal_nodes(temp, n=120):
    """Photon energies and weights for dw/(2 pi) dTheta/dT, in units of kB."""
    x, wx = log_nodes(1e-5, 40.0, n)
    return KB * temp * x, KB * temp * wx * (x / 2 / np.sinh(x / 2))**2 / (2 * PI)


def heat(gap, temp=TEMP, **options):
    w, wt = thermal_nodes(temp)
    return UNIT * channels(w, gap, **options) @ wt


def saturated_channels(w):
    s = w / np.hypot(w, G)
    return (WP / HC)**2 / (8 * PI) * (s - s**2)


def half_space_fields(pol, kap0, k0, eps, depth, n):
    """Finite-difference field in a metal under a unit evanescent wave.
    Returns the reflection coefficient and the Joule heat integral."""
    h, k2 = depth / n, kap0**2 + k0**2
    a = 1.0 if pol == "s" else 1 / eps
    kk = k2 - eps * k0**2
    band = np.zeros((3, n), complex)
    band[0, 1:] = band[2, :-1] = -a / h
    band[1] = 2 * a / h + h * a * kk
    band[1, 0] = a / h + kap0 + h * a * kk / 2
    rhs = np.zeros(n, complex)
    rhs[0] = 2 * kap0
    f = np.append(solve_banded((1, 1), band, rhs), 0)
    mid, slope = (f[1:] + f[:-1]) / 2, np.diff(f) / h
    if pol == "s":
        joule = k0**2 * eps.imag * np.sum(abs(mid)**2) * h
    else:
        joule = (eps.imag / abs(eps)**2
                 * np.sum(abs(slope)**2 + k2 * abs(mid)**2) * h)
    return f[0] - 1, joule


def noise_to_joule(pol, eps1, eps2, k, k0, gap, depth, h):
    """Transmission from noise currents in metal 1 to Joule heat in metal 2,
    with the Green function of the whole discretised structure."""
    n, ng = round(depth / h), round(gap / h)
    eps = np.array([eps1] * n + [1.0] * ng + [eps2] * n, complex)
    if pol == "s":
        a, b = np.ones(len(eps)), k**2 - eps * k0**2
    else:
        a, b = 1 / eps, k**2 / eps - k0**2
    matrix = (np.diag((a[:-1] + a[1:]) / h**2 + (b[:-1] + b[1:]) / 2)
              - np.diag(a[1:-1] / h**2, 1) - np.diag(a[1:-1] / h**2, -1))
    green = np.pad(np.linalg.inv(matrix) / h, 1)[-(n + 1):, :n + 1]

    def mean(m, axis):
        m = np.moveaxis(m, axis, 0)
        return np.moveaxis((m[1:] + m[:-1]) / 2, 0, axis)

    def slope(m, axis):
        return np.diff(m, axis=axis) / h

    loss = 4 * eps1.imag * eps2.imag * h**2
    value = abs(mean(mean(green, 0), 1))**2
    if pol == "s":
        return loss * k0**4 * value.sum()
    total = (abs(slope(slope(green, 0), 1))**2 + k**4 * value
             + k**2 * abs(mean(slope(green, 0), 1))**2
             + k**2 * abs(slope(mean(green, 0), 1))**2)
    return loss * total.sum() / abs(eps1 * eps2)**2


def nonlocal_heat(gap, hv):
    """Evanescent s and p heat with Boltzmann electrons, specular surfaces."""
    ws, wts = thermal_nodes(TEMP, 48)
    kap, wk = log_nodes(1e-7, 25 / gap, 300)
    q, wq = log_nodes(1e-6, 1e4, 200)
    total = np.zeros(2)
    for w, wt in zip(ws, wts):
        k0, wc = w / HC, w + 1j * G
        k2 = (kap**2 + k0**2)[:, None]
        kk = k2 + q**2
        u = hv * np.sqrt(kk) / wc
        u2, small = u * u, abs(u) < 0.05
        us = np.where(small, 0.5, u)
        log = np.log((1 + us) / (1 - us))
        f_t = np.where(small, 1 + u2 / 5 + 3 * u2 * u2 / 35,
                       1.5 * (us - (1 - us * us) * log / 2) / (us * us * us))
        g_l = np.where(small, -u2 * (1 / 3 + u2 / 5 + u2 * u2 / 7),
                       1 - log / (2 * us))
        trans = kk - k0**2 * (1 - WP**2 / (w * wc) * f_t)
        eps_l = 1 + 3 * WP**2 / (hv**2 * kk) * g_l * wc / (w + 1j * G * g_l)
        s_int = 2 / PI * (wq / trans).sum(1)
        p_int = 2 / PI * (wq / kk * (k2 / eps_l - k0**2 * q**2 / trans)).sum(1)
        r_s = (kap * s_int - 1) / (kap * s_int + 1)
        r_p = (kap - p_int) / (kap + p_int)
        for i, r in enumerate((r_s, r_p)):
            total[i] += wt * np.sum(transmission(r, r, kap, gap) * kap * wk)
    return UNIT * total / (2 * PI)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Noise rule: a series LC circuit with resistance R holds energy S_V/(2R).
R, L, CAP = 0.2, 1.3, 0.7
def admittance2(x):
    return 1 / (R**2 + (x * L - 1 / (x * CAP))**2)
area = (quad(admittance2, 0, 5, points=[1 / np.sqrt(L * CAP)], limit=200)[0]
        + quad(admittance2, 5, np.inf)[0])
assert close(L * 2 * area / (2 * PI), 1 / (2 * R), 1e-6)

# Prefactor: full transmission of propagating waves is the blackbody law.
w_th, wt_th = thermal_nodes(TEMP)
h_black = UNIT * np.sum(wt_th * 2 * (w_th / HC)**2 / (4 * PI))
assert close(h_black, 4 * C.sigma * TEMP**3, 1e-5)

# Reflection and Joule heat from finite-difference fields, example numbers.
W0 = 0.05
K0, EPS0, KAP0 = W0 / HC, permittivity(W0), 1 / GAP
fields = {}
for pol, r_formula in zip("sp", reflection(KAP0, K0, EPS0)):
    r_fd, joule = half_space_fields(pol, KAP0, K0, EPS0, 400.0, 8000)
    assert close(r_fd.imag, r_formula.imag, 2e-3)
    assert close(joule, 2 * KAP0 * r_formula.imag, 2e-3)
    fields[pol] = r_fd

# Transmission formula against noise sources and Joule heat, unequal metals.
e1, e2 = -5 + 4j, -3 + 6j
worst = 0.0
for k in (0.5, 1.5):
    kap = np.sqrt(k**2 - 1) if k > 1 else -1j * np.sqrt(1 - k**2)
    pairs = zip("sp", reflection(kap, 1.0, e1), reflection(kap, 1.0, e2))
    for pol, r1, r2 in pairs:
        direct = noise_to_joule(pol, e1, e2, k, 1.0, 0.6, 3.0, 0.01)
        formula = transmission(r1, r2, kap, 0.6)
        worst = max(worst, abs(direct / formula - 1))
assert worst < 5e-3                      # second-order grid error

# Channel laws against quadrature of the full transmission.
for w in (0.003, 0.03, 0.2):
    assert close(channels(w, 0.01)[0, 0], saturated_channels(w), 1e-2)
for w in (0.01, 0.05):
    eps = permittivity(w)
    q_metal = np.sqrt(1 - eps) * w / HC
    far_gap = 1e5
    law_s = 3 * zeta(3) * (1 / q_metal).imag**2 / (PI * far_gap**4)
    assert close(channels(w, far_gap)[0, 0], law_s, 1e-2)
    p_ratio = q_metal / eps
    law_p = abs(p_ratio.imag) * abs(np.angle(p_ratio)) / (2 * PI * GAP)
    assert close(channels(w, GAP)[1, 0], law_p, 2e-2)

# Opposite response of s and p to a tenfold loss of conductivity.
good, poor = channels(0.001, 10.0)[:2, 0], channels(0.001, 10.0, g=10 * G)[:2, 0]
assert poor[0] < good[0] and poor[1] > good[1]

# Heat by wave type, convergence, saturation and the upper end of the window.
h_main = heat(GAP)
assert np.all(abs(heat(GAP, n=600) / h_main - 1) < 2e-3)
gaps = (10.0, 30.0, 100.0, 300.0, 1000.0)
table = {d: heat(d) for d in gaps}
for d in gaps[:4]:
    assert table[d][0] > table[d][1:].sum()
h_sat = UNIT * np.sum(wt_th * saturated_channels(w_th))
assert close(heat(0.01)[0], h_sat, 1e-2)
def balance(log_gap):
    h = heat(np.exp(log_gap))
    return np.log(h[0] / h[1:].sum())
cross = np.exp(brentq(balance, np.log(300.0), np.log(8000.0), xtol=1e-4))
share = channels(w_th, GAP)[0] * wt_th
running = (np.cumsum(share) - share / 2) / share.sum()
median = np.exp(np.interp(0.5, running, np.log(w_th)))

# Neglected effects; a slow-electron run must return the local result.
slow = nonlocal_heat(GAP, HV / 100)
assert np.all(abs(slow / h_main[:2] - 1) < 3e-2)   # coarser quadrature
nonlocal_table = {d: nonlocal_heat(d, HV) for d in (10.0, 100.0)}
for pair in nonlocal_table.values():
    assert pair[0] > pair[1]
h_bound = heat(GAP, background=10.0)
h_hot = heat(GAP, temp=400.0, g=G * 400.0 / TEMP)
mass_n2 = 28 * C.atomic_mass
gas_per_pa = 3 * np.sqrt(C.k / (2 * PI * mass_n2 * TEMP))
gas_pressure = h_main[0] / gas_per_pa / C.torr
barrier = 5.0
decay = np.sqrt(2 * C.m_e * barrier * C.e) / C.hbar * 1e-9
tunnel_log = -2 * decay * GAP / np.log(10)

print(f"plasma energy {WP:.1f} eV, damping {G:.3f} eV, T {TEMP:.0f} K")
print(f"dc conductivity {C.epsilon_0*WP**2/G*C.e/C.hbar:.2e} S/m")
print(f"c/plasma frequency {HC/WP:.1f} nm")
print(f"thermal energy kT {KB*TEMP:.4f} eV")
print(f"Fermi velocity {V_FERMI:.1e} m/s, mean free path {HV/G:.1f} nm")
print(f"At photon energy {W0:.2f} eV, decay constant 1/({GAP:.0f} nm):")
print(f"  permittivity {EPS0.real:.0f} + {EPS0.imag:.0f} i")
print(f"  Im r_s {fields['s'].imag:.4f}, Im r_p {fields['p'].imag:.6f}")
print(f"  normal B inside / incident {abs(1+fields['s']):.3f}")
print(f"  normal E inside / incident {abs((1+fields['p'])/EPS0):.6f}")
n0 = channels(W0, GAP)[:2, 0] * 1e6
print(f"  s channels, gap to zero {saturated_channels(W0)*1e6:.3f} per um2")
print(f"  s channels, {GAP:.0f} nm gap {n0[0]:.4f} per um2")
print(f"  p channels, {GAP:.0f} nm gap {n0[1]:.6f} per um2")
print("Tenfold damping, 0.001 eV, 10 nm gap, channels change by factor:")
print(f"  s {poor[0]/good[0]:.3f}, p {poor[1]/good[1]:.3f}")
print(f"largest error, noise-to-Joule test {worst:.1e} (relative)")
print("Heat coefficients in W/(m2 K): s evan., p evan., propagating")
for d in gaps:
    h = table[d]
    print(f"  gap {d:5.0f} nm: {h[0]:.4g}, {h[1]:.4g}, {h[2:].sum():.4g}")
print(f"s evanescent, gap to zero {h_sat:.4g} W/(m2 K)")
print(f"blackbody {h_black:.3f} W/(m2 K)")
print(f"total at {GAP:.0f} nm / blackbody {h_main.sum()/h_black:.1f}")
print(f"s share of total at {GAP:.0f} nm {100*h_main[0]/h_main.sum():.2f} %")
print(f"s equals all other waves at gap {cross:.0f} nm")
print(f"median photon energy of s heat, {GAP:.0f} nm: {median:.4f} eV")
print("Nonlocal electrons, W/(m2 K): s evan., p evan.")
for d, pair in nonlocal_table.items():
    print(f"  gap {d:5.0f} nm: {pair[0]:.4g}, {pair[1]:.4g}")
print(f"background permittivity 10, {GAP:.0f} nm: s {h_bound[0]:.4g} W/(m2 K)")
print(f"400 K, damping scaled, {GAP:.0f} nm: s {h_hot[0]:.4g} W/(m2 K)")
print(f"nitrogen conduction {gas_per_pa*C.torr:.1f} W/(m2 K) per Torr")
print(f"nitrogen pressure that equals s heat {gas_pressure:.2f} Torr")
print(f"tunnelling factor, {barrier:.0f} eV barrier: 10^({tunnel_log:.0f})")
print("verified")
```

It prints:

```
plasma energy 9.0 eV, damping 0.030 eV, T 300 K
dc conductivity 3.63e+07 S/m
c/plasma frequency 21.9 nm
thermal energy kT 0.0259 eV
Fermi velocity 1.4e+06 m/s, mean free path 30.7 nm
At photon energy 0.05 eV, decay constant 1/(100 nm):
  permittivity -23823 + 14294 i
  Im r_s 0.0782, Im r_p 0.000087
  normal B inside / incident 0.378
  normal E inside / incident 0.000072
  s channels, gap to zero 10.114 per um2
  s channels, 100 nm gap 0.0941 per um2
  p channels, 100 nm gap 0.001855 per um2
Tenfold damping, 0.001 eV, 10 nm gap, channels change by factor:
  s 0.117, p 3.196
largest error, noise-to-Joule test 2.1e-04 (relative)
Heat coefficients in W/(m2 K): s evan., p evan., propagating
  gap    10 nm: 1386, 6.159, 0.1292
  gap    30 nm: 508, 2.05, 0.0855
  gap   100 nm: 63.57, 0.6148, 0.0372
  gap   300 nm: 3.657, 0.205, 0.01365
  gap  1000 nm: 0.07775, 0.06154, 0.004206
s evanescent, gap to zero 2973 W/(m2 K)
blackbody 6.124 W/(m2 K)
total at 100 nm / blackbody 10.5
s share of total at 100 nm 98.98 %
s equals all other waves at gap 1072 nm
median photon energy of s heat, 100 nm: 0.0132 eV
Nonlocal electrons, W/(m2 K): s evan., p evan.
  gap    10 nm: 1624, 6.526
  gap   100 nm: 67.01, 0.6515
background permittivity 10, 100 nm: s 63.59 W/(m2 K)
400 K, damping scaled, 100 nm: s 84.76 W/(m2 K)
nitrogen conduction 158.7 W/(m2 K) per Torr
nitrogen pressure that equals s heat 0.40 Torr
tunnelling factor, 5 eV barrier: 10^(-995)
verified
```
